# Heat flow along and across a metal–dielectric stack with Joule heating: test program

```python
"""
Result under test: a stack of equally thick layers with conductivities
k1 and k2 has the effective thermal conductivities
    k_par  = (k1 + k2)/2            (heat flow along the layers)
    k_perp = 2 k1 k2/(k1 + k2)      (heat flow across the layers)
and k_par/k_perp = r/4 + 1/2 + 1/(4 r) with r = k1/k2.
For k1 = 150 and k2 = 0.3 W/(m K) the ratio is close to 125.
The formulas are compared with finite-element solutions of the heat
equation. Lengths in the two-dimensional cells are in nm; an effective
conductivity does not depend on the length unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

STIFF = np.array([[1.0, -1.0], [-1.0, 1.0]])
MASS = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6.0


def solve_cell(across, along, k):
    """Bilinear finite elements on a rectangle. The end faces of the
    'along' axis are held at 0 and 1, the side faces are insulated.
    k[i, j] is the conductivity of element i (along), j (across).
    Returns effective conductivity and nodal temperatures."""
    n_across = len(across)
    total = n_across * len(along)
    h_along, h_across = np.meshgrid(np.diff(along), np.diff(across),
                                    indexing="ij")
    i, j = np.indices(k.shape)
    first = (i * n_across + j).ravel()
    nodes = np.stack([first, first + 1, first + n_across,
                      first + n_across + 1], axis=1)
    w_across = (k * h_along / h_across).ravel()[:, None, None]
    w_along = (k * h_across / h_along).ravel()[:, None, None]
    local = (w_across * np.kron(MASS, STIFF)
             + w_along * np.kron(STIFF, MASS))
    rows = np.repeat(nodes, 4, axis=1).ravel()
    cols = np.tile(nodes, (1, 4)).ravel()
    matrix = coo_matrix((local.ravel(), (rows, cols)),
                        shape=(total, total)).tocsr()
    temp = np.zeros(total)
    temp[-n_across:] = 1.0
    free = np.arange(n_across, total - n_across)
    load = -(matrix @ temp)[free]
    temp[free] = spsolve(matrix[free][:, free].tocsc(), load)
    conductance = temp @ (matrix @ temp)
    length = along[-1] - along[0]
    width = across[-1] - across[0]
    return conductance * length / width, temp.reshape(len(along), n_across)


def layered_mesh(thicknesses, conductivities, per_layer):
    """Nodes and element conductivities of a one-dimensional stack."""
    steps = np.repeat(np.array(thicknesses) / per_layer, per_layer)
    nodes = np.concatenate([[0.0], np.cumsum(steps)])
    return nodes, np.repeat(np.array(conductivities, float), per_layer)


def assemble_line(nodes, k):
    """Stiffness and k-weighted mass matrices in one dimension."""
    n = len(nodes)
    stiffness, mass = np.zeros((n, n)), np.zeros((n, n))
    for e, h in enumerate(np.diff(nodes)):
        stiffness[e:e + 2, e:e + 2] += k[e] / h * STIFF
        mass[e:e + 2, e:e + 2] += k[e] * h * MASS
    return stiffness, mass


# ---------- inputs ----------
k1, k2 = 150.0, 0.3            # W/(m K), metal and dielectric
d_nm = 100.0                   # thickness of each layer
periods = 5
current_density = 2.0e10       # A/m^2
temperature = 373.0            # K
interface_R = 1.0e-8           # m^2 K/W, rough typical value
d = d_nm * 1e-9
height = 2 * periods * d

# ---------- derived formulas ----------
k_par = (k1 + k2) / 2
k_perp = 2 * k1 * k2 / (k1 + k2)
ratio = k_par / k_perp
r = k1 / k2
share = k1 / (k1 + k2)

# ---------- both effective conductivities from the heat equation ----------
x_nodes = np.linspace(0.0, 300.0, 13)


def both_directions(thicknesses, conductivities):
    z, k_line = layered_mesh(thicknesses, conductivities, 8)
    k_cells = np.repeat(k_line[:, None], len(x_nodes) - 1, axis=1)
    perp, _ = solve_cell(x_nodes, z, k_cells)
    par, field = solve_cell(z, x_nodes, k_cells.T)
    return par, perp, field


fe_par, fe_perp, field = both_directions([d_nm, d_nm], [k1, k2])
assert abs(fe_par / k_par - 1) < 1e-7
assert abs(fe_perp / k_perp - 1) < 1e-7
assert abs(fe_par / fe_perp - (r / 4 + 0.5 + 1 / (4 * r))) < 1e-4
# along the layers the temperature is linear and the same in both layers
assert np.allclose(field, (x_nodes / x_nodes[-1])[:, None], atol=1e-8)

# ---------- unequal layers: ratio is largest at equal thickness ----------


def ratio_at_fraction(f):
    return 1 + f * (1 - f) * (k1 - k2) ** 2 / (k1 * k2)


for f in (0.25, 0.45, 0.55, 0.8):
    par_f, perp_f, _ = both_directions([200 * f, 200 * (1 - f)], [k1, k2])
    assert abs(par_f / perp_f / ratio_at_fraction(f) - 1) < 1e-6
    assert 1 < par_f / perp_f < fe_par / fe_perp

# ---------- Joule heating of a sheet on top of the stack ----------
lorenz = np.pi ** 2 / 3 * (const.k / const.e) ** 2
moment, _ = quad(lambda u: u ** 2 / (4 * np.cosh(u / 2) ** 2), -60, 60)
assert abs(moment * (const.k / const.e) ** 2 / lorenz - 1) < 1e-7
resistivity = lorenz * temperature / k1
heat_flux = resistivity * current_density ** 2 * d
rise = heat_flux * height / k_perp
sheet_drop = heat_flux * d / (2 * k1)

per_layer = 10
z, k_line = layered_mesh([d] * (2 * periods + 1),
                         [k1, k2] * periods + [k1], per_layer)
stiffness, _ = assemble_line(z, k_line)
source = np.zeros(len(z))
for e in range(2 * periods * per_layer, len(z) - 1):
    power = resistivity * current_density ** 2 * (z[e + 1] - z[e])
    source[e:e + 2] += power / 2
profile = np.zeros(len(z))
profile[1:] = np.linalg.solve(stiffness[1:, 1:], source[1:])
assert abs(profile[2 * periods * per_layer] / rise - 1) < 1e-7
assert abs((profile[-1] - profile[2 * periods * per_layer])
           / sheet_drop - 1) < 1e-5
at_faces = profile[::per_layer][:2 * periods + 1]
dielectric_drop = np.diff(at_faces)[1::2].sum() / at_faces[-1]
assert abs(dielectric_drop - share) < 1e-7

# ---------- interface resistance ----------
k_perp_R = 2 * d / (d / k1 + d / k2 + 2 * interface_R)
film_nm = 0.01                 # thin film standing in for an interface
k_film = film_nm * 1e-9 / interface_R
_, fe_perp_R, _ = both_directions([d_nm, film_nm, d_nm, film_nm],
                                  [k1, k_film, k2, k_film])
# the films add 0.01 percent to the thickness of the period
assert abs(fe_perp_R / k_perp_R - 1) < 5e-4

# ---------- length over which heat spreads over the stack height ----------
spread = height / np.pi * np.sqrt(ratio)
z_nm, k_line = layered_mesh([d_nm] * (2 * periods),
                            [k1, k2] * periods, per_layer)
stiffness, mass = assemble_line(z_nm, k_line)
decay_squared = eigh(stiffness, mass, eigvals_only=True)[1]
spread_layers_nm = 1 / np.sqrt(decay_squared)
# the formula treats only five periods as a continuum
assert abs(spread * 1e9 / spread_layers_nm - 1) < 0.04

# ---------- metal cut into lines, flow across the lines ----------
grid = np.linspace(0.0, 2 * d_nm, 81)
mid = (grid[1:] + grid[:-1]) / 2
inside = np.abs(mid - d_nm) < d_nm / 2
line = np.outer(inside, inside)
k_lines_across, _ = solve_cell(grid, grid, np.where(line, k1, k2))
k_swapped, _ = solve_cell(grid, grid, np.where(line, k2, k1))
# phase interchange in two dimensions; corner errors of order 0.1 percent
interchange = k_lines_across * k_swapped / (k1 * k2)
assert abs(interchange - 1) < 0.03
metal_area = line.mean()
k_lines_along = metal_area * k1 + (1 - metal_area) * k2
assert k_lines_across < 0.02 * k_par

# ---------- aligned wall-shaped vias through the dielectric ----------
half_via, half_pitch = 10.0, 1000.0
x_via = np.concatenate([np.linspace(0, half_via, 9),
                        np.geomspace(half_via, half_pitch, 45)[1:]])
x_mid = (x_via[1:] + x_via[:-1]) / 2
is_metal = (~inside)[:, None] | (x_mid < half_via)[None, :]
k_via, _ = solve_cell(x_via, grid, np.where(is_metal, k1, k2))
via_area = half_via / half_pitch
bridged = via_area * k1 + (1 - via_area) * k2
k_via_bound = 2 / (1 / k1 + 1 / bridged)
assert 2 * k_perp < k_via < k_via_bound

# ---------- output ----------
print(f"metal conductivity k1: {k1:.1f} W/(m K)")
print(f"dielectric conductivity k2: {k2:.1f} W/(m K)")
print(f"contrast r = k1/k2: {r:.1f}")
print(f"in-plane k_par, formula: {k_par:.3f} W/(m K)")
print(f"in-plane k_par, heat equation: {fe_par:.3f} W/(m K)")
print(f"cross-plane k_perp, formula: {k_perp:.4f} W/(m K)")
print(f"cross-plane k_perp, heat equation: {fe_perp:.4f} W/(m K)")
print(f"ratio k_par/k_perp: {ratio:.4f}")
print(f"leading term r/4: {r / 4:.4f}")
print(f"remainder 1/(4r): {1 / (4 * r):.4f}")
print(f"metal share of in-plane heat: {100 * share:.2f} %")
print(f"dielectric share of cross-plane drop: {100 * dielectric_drop:.2f} %")
print(f"ratio at metal fraction 0.25: {ratio_at_fraction(0.25):.2f}")
print(f"layer thickness: {d_nm:.0f} nm")
print(f"number of periods: {periods}")
print(f"stack height: {height * 1e9:.0f} nm")
print(f"current density: {current_density * 1e-10:.1f} MA/cm2")
print(f"temperature of use: {temperature:.0f} K")
print(f"Lorenz number: {lorenz:.4e} W Ohm/K2")
print(f"metal resistivity: {resistivity * 1e8:.3f} uOhm cm")
print(f"Joule heat flux: {heat_flux * 1e-4:.1f} W/cm2")
print(f"temperature rise over the stack: {rise:.3f} K")
print(f"rise if k_par were used by mistake: {rise / ratio:.4f} K")
print(f"extra drop inside heated sheet: {sheet_drop:.5f} K")
print(f"resistivity increase, at most about: {100 * rise / temperature:.2f} %")
print(f"interface resistance: {interface_R * 1e9:.0f} m2 K/GW")
print(f"k_perp with interfaces: {k_perp_R:.4f} W/(m K)")
print(f"rise with interfaces: {rise * k_perp / k_perp_R:.3f} K")
print(f"ratio with interfaces: {k_par / k_perp_R:.1f}")
print(f"spreading length, formula: {spread * 1e9:.0f} nm")
print(f"spreading length, layered stack: {spread_layers_nm:.0f} nm")
print(f"line width and gap: {d_nm:.0f} nm")
print(f"metal area fraction with lines: {metal_area:.2f}")
print(f"conductivity along lines: {k_lines_along:.2f} W/(m K)")
print(f"conductivity across lines: {k_lines_across:.3f} W/(m K)")
print(f"phase-interchange product / (k1 k2): {interchange:.4f}")
print(f"via wall width: {2 * half_via:.0f} nm")
print(f"via wall pitch: {2 * half_pitch:.0f} nm")
print(f"via area fraction: {100 * via_area:.1f} %")
print(f"k_perp with vias, heat equation: {k_via:.2f} W/(m K)")
print(f"k_perp with vias, upper bound: {k_via_bound:.2f} W/(m K)")
print(f"gain in k_perp from vias: factor {k_via / k_perp:.2f}")
print("checks complete")
```

Output:

```
metal conductivity k1: 150.0 W/(m K)
dielectric conductivity k2: 0.3 W/(m K)
contrast r = k1/k2: 500.0
in-plane k_par, formula: 75.150 W/(m K)
in-plane k_par, heat equation: 75.150 W/(m K)
cross-plane k_perp, formula: 0.5988 W/(m K)
cross-plane k_perp, heat equation: 0.5988 W/(m K)
ratio k_par/k_perp: 125.5005
leading term r/4: 125.0000
remainder 1/(4r): 0.0005
metal share of in-plane heat: 99.80 %
dielectric share of cross-plane drop: 99.80 %
ratio at metal fraction 0.25: 94.38
layer thickness: 100 nm
number of periods: 5
stack height: 1000 nm
current density: 2.0 MA/cm2
temperature of use: 373 K
Lorenz number: 2.4430e-08 W Ohm/K2
metal resistivity: 6.075 uOhm cm
Joule heat flux: 243.0 W/cm2
temperature rise over the stack: 4.058 K
rise if k_par were used by mistake: 0.0323 K
extra drop inside heated sheet: 0.00081 K
resistivity increase, at most about: 1.09 %
interface resistance: 10 m2 K/GW
k_perp with interfaces: 0.5650 W/(m K)
rise with interfaces: 4.301 K
ratio with interfaces: 133.0
spreading length, formula: 3566 nm
spreading length, layered stack: 3625 nm
line width and gap: 100 nm
metal area fraction with lines: 0.25
conductivity along lines: 37.73 W/(m K)
conductivity across lines: 0.519 W/(m K)
phase-interchange product / (k1 k2): 1.0016
via wall width: 20 nm
via wall pitch: 2000 nm
via area fraction: 1.0 %
k_perp with vias, heat equation: 2.84 W/(m K)
k_perp with vias, upper bound: 3.55 W/(m K)
gain in k_perp from vias: factor 4.75
checks complete
```
